# How the r12 ansatz loses its leading partial-wave error at the cusp amplitude

## 1. Premises

Atomic units are used: energies in hartree, lengths in bohr. Two singlet-coupled electrons occupy a real, normalised hydrogenic $ns$ orbital $\varphi(r)=R(r)/\sqrt{4\pi}$ with $n=1$ or $2$:

$$h=-\tfrac12\nabla^2-\frac Zr,\qquad h\varphi=\varepsilon\varphi,\qquad \varepsilon=-\frac{Z^2}{2n^2}.$$

Set $\Phi=\varphi(1)\varphi(2)$, $H_0=h(1)+h(2)$ and $E_0=2\varepsilon$. The perturbation is $1/r_{12}$. All occupied orbitals are of $s$ type, and $Q$ projects them out for both electrons.

The first-order trial function is a conventional expansion, complete for orbital angular momenta $l\le L$, plus $c\,Q\,r_{12}\Phi$. Take $L\ge n$.

Because the pair has total angular momentum zero, every pair function is a sum of channels $u_l(r_1,r_2)P_l(\cos\theta_{12})$. $H_0$ does not mix channels, and $Q$ acts as the identity for $l\ge1$. A subscript $l$ on a scalar product means that channel $l$ alone is kept:

$$\langle a\Phi|b\Phi\rangle_l=\frac1{2l+1}\int_0^\infty\!\!\int_0^\infty a_l b_l\,R(r_1)^2R(r_2)^2r_1^2r_2^2\,dr_1dr_2 .$$

The Hylleraas functional in a channel is

$$J_l[u]=2\langle u|r_{12}^{-1}\Phi\rangle_l+\langle u|H_0-E_0|u\rangle_l ,$$

with minimum $E_l$ at the first-order function $\psi_l$ for $l>L$.

**Predict:** which channels can contribute to the error?

In channels with $l\le L$ the conventional part is complete, so the term in $c$ adds nothing there. Channels with $l>L$ contain $c\,r_{12}\Phi$ alone. The residual error is therefore

$$\mathcal R_L(c)=\sum_{l>L}\big(J_l[c\,r_{12}\Phi]-E_l\big).$$

For $n=2$ the configuration $2p^2$ is degenerate with $2s^2$. It lies in channel $l=1$, which is outside this sum.

## 2. A lower bound on the channel Hamiltonian

The radial kinetic energy is non-negative. Half of the centrifugal term also compensates the attraction:

$$\frac{l(l+1)}{4r^2}-\frac Zr+\frac{Z^2}{2n^2}\ge0\quad\text{if}\quad l(l+1)\ge2n^2,$$

since the discriminant of this quadratic in $1/r$ is then not positive. For $l>L\ge n$ and $n=1,2$ the condition holds. Hence

$$(H_0-E_0)_l\ \ge\ \frac{l(l+1)}4\Big(\frac1{r_1^2}+\frac1{r_2^2}\Big)\ \ge\ \frac{l(l+1)}{2r_1r_2}. \tag{1}$$

The operator is positive, so the minimiser $\psi_l$ is unique.

## 3. The cusp value splits the error

**Predict:** which multiple of $r_{12}\Phi$ removes the singular source $-r_{12}^{-1}\Phi$ of the first-order equation $(H_0-E_0)\psi=-r_{12}^{-1}\Phi$?

Use $\nabla_1^2r_{12}=\nabla_2^2r_{12}=2/r_{12}$. Since $(H_0-E_0)\Phi=0$, this leaves

$$(H_0-E_0)\,r_{12}\Phi=-\frac2{r_{12}}\Phi-\mathcal D\Phi,\qquad \mathcal D=\hat{\mathbf r}_{12}\cdot(\nabla_1-\nabla_2). \tag{2}$$

The multiple is $\tfrac12$. Write $\psi_l=\tfrac12(r_{12}\Phi)_l+\chi_l$. Then

$$(H_0-E_0)\chi_l=\tfrac12(\mathcal D\Phi)_l. \tag{3}$$

Define

$$V_l=\langle r_{12}\Phi|r_{12}^{-1}\Phi\rangle_l,\quad B_l=\langle r_{12}\Phi|H_0-E_0|r_{12}\Phi\rangle_l,$$
$$D_l=\langle r_{12}\Phi|\mathcal D\Phi\rangle_l,\quad \Delta_l=\langle\chi|H_0-E_0|\chi\rangle_l .$$

Projecting (2) on $r_{12}\Phi$ gives

$$B_l=-2V_l-D_l. \tag{4}$$

A quadratic functional exceeds its minimum by the quadratic form of the deviation: $J_l[u]-E_l=\langle u-\psi|H_0-E_0|u-\psi\rangle_l$. Here $u-\psi_l=(c-\tfrac12)(r_{12}\Phi)_l-\chi_l$. With (3) for the cross term,

$$J_l[c\,r_{12}\Phi]-E_l=(c-\tfrac12)^2B_l-(c-\tfrac12)D_l+\Delta_l. \tag{5}$$

It remains to find how each of the three terms decays with $l$.

## 4. The leading term

Let $r$ be the larger radius and $s=tr$ the smaller one, $0<t<1$. The channel components are

$$\Big(\frac1{r_{12}}\Big)_l=\frac{t^l}{r},\qquad (r_{12})_l=r\,t^l\Big[\frac{t^2}{2l+3}-\frac1{2l-1}\Big].$$

The second follows from $r_{12}=(r_1^2+r_2^2-2r_1r_2\cos\theta_{12})/r_{12}$ and the recursion of the Legendre polynomials. Define

$$G(t)=\int_0^\infty r^5R(r)^2R(tr)^2dr,\qquad M=G(1)=\int_0^\infty r^5R(r)^4dr .$$

The two orderings of the radii contribute equally, so

$$V_l=\frac2{2l+1}\int_0^1t^2G(t)\,t^{2l}\Big[\frac{t^2}{2l+3}-\frac1{2l-1}\Big]dt.$$

Put $t=e^{-\tau}$, $\lambda=l+\tfrac12$ and $g(\tau)=t^3G(t)$:

$$V_l=\frac1\lambda\int_0^\infty g(\tau)\Big[\frac{e^{-(2\lambda+1)\tau}}{2\lambda+2}-\frac{e^{-(2\lambda-1)\tau}}{2\lambda-2}\Big]d\tau .$$

**Predict:** can $g$ have a term linear in $\tau$?

Substituting $r\to tr$ in $G(1/t)$ gives $G(1/t)=t^6G(t)$. So $g$ is even in $\tau$, and $g=M+O(\tau^2)$. The constant gives

$$\frac M\lambda\Big[\frac1{(2\lambda+1)(2\lambda+2)}-\frac1{(2\lambda-1)(2\lambda-2)}\Big]=-\frac{3M}{(4\lambda^2-1)(\lambda^2-1)} .$$

In the $\tau^2$ term the leading parts of the two exponentials cancel as well, which leaves order $\lambda^{-6}$. The remainder, of order $\tau^4$, gives $O(\lambda^{-7})$. By Watson's lemma,

$$V_l=-\frac{3M}{4\lambda^4}+O(\lambda^{-6}). \tag{6}$$

## 5. The two smaller terms

For spherical orbitals $\mathcal D\Phi$ is $(\partial r_{12}/\partial r_1)\,\partial\Phi/\partial r_1$ plus the same with $r_2$. With $N=(2l+3)(2l-1)$, differentiation of $(r_{12})_l$ gives

$$\partial_s(r_{12})_l=-t^{l-1}\Big[\frac{l+2}{2l+3}(1-t^2)+\frac2N\Big],\qquad \partial_r(r_{12})_l=t^l\Big[\frac{l+1}{2l+3}(1-t^2)-\frac2N\Big].$$

**Predict:** each derivative is of order $1/l$ in the region $1-t\sim1/l$. Does their combination keep this order?

Apart from the factor $1/4\pi$,

$$(\mathcal D\Phi)_l=t^l\Big\{\frac{1-t^2}{2l+3}\Big[(l+1)F-\frac{R(r)R'(s)}t\Big]-\frac2N\Big[R'(r)R(s)+\frac{R(r)R'(s)}t\Big]\Big\},$$

$$F=R'(r)R(s)-\frac{R(r)R'(s)}t .$$

$F$ vanishes at $t=1$, which supplies one more factor $1-t$. Since $R$, $R'$ and $R''$ are bounded and decay exponentially, constants $C,\kappa>0$ exist with

$$|(\mathcal D\Phi)_l|\le C(1+r)e^{-\kappa r}t^{l-2}\Big[(1-t)^2+\frac{1-t}l+\frac1{l^2}\Big].$$

Likewise $(r_{12})_l=-r\,t^l[(1-t^2)/(2l+3)+4/N]$. Beta integrals turn each factor $1-t$ into $1/l$, and the integration over $t$ supplies a further $1/l$. With the prefactor $1/(2l+1)$,

$$D_l=O(l^{-6}),\qquad \langle\mathcal D\Phi|r_1r_2|\mathcal D\Phi\rangle_l=O(l^{-6}).$$

From (3), $\Delta_l=\tfrac14\langle\mathcal D\Phi|(H_0-E_0)^{-1}|\mathcal D\Phi\rangle_l$. Inverting inequality (1) gives

$$\Delta_l\le\frac1{2l(l+1)}\langle\mathcal D\Phi|r_1r_2|\mathcal D\Phi\rangle_l=O(l^{-8}). \tag{7}$$

## 6. Summing the missing channels

The midpoint rule gives $\sum_{l>L}\lambda^{-4}=\tfrac13(L+1)^{-3}+O(L^{-5})$. Let $V$, $B$, $D$ and $\Delta$ be the sums over $l>L$. Equations (4) and (6) yield

$$B=\frac M2(L+1)^{-3}+O(L^{-5}),\qquad V=-\frac B2+O(L^{-5}),$$

and (5) becomes

$$\boxed{\mathcal R_L(c)=(1-2c)^2\,\frac M8\,(L+1)^{-3}+O(L^{-5}),\qquad \mathcal R_L(\tfrac12)=\Delta=O(L^{-7})}$$

For $1s$, $R=2Z^{3/2}e^{-Zr}$ and $M=15/32$. Thus $B\simeq\frac{15}{64}(L+1)^{-3}$, and the error coefficient is $\frac{15}{256}(1-2c)^2$.

**Predict:** how fast does the variationally optimal amplitude approach $\tfrac12$?

Minimising the summed form of (5) gives

$$c_{\rm opt}-\tfrac12=\frac D{2B}=\frac{O(L^{-5})}{O(L^{-3})}=O(L^{-2}),$$

where $B$ has the nonzero leading coefficient $M/2$. The error at this optimum is $\Delta-D^2/(4B)$, which is again $O(L^{-7})$.

## 7. Where the shape of the correlation factor enters

Replace $r_{12}$ by the cubic $f=r_{12}+a_2r_{12}^2+a_3r_{12}^3$ and set $c=\tfrac12$. The term $r_{12}^2=r_1^2+r_2^2-2r_1r_2\cos\theta_{12}$ has channels $l=0,1$ alone, so $a_2$ drops out for $L\ge1$. The deviation from $\psi_l$ is now $\tfrac12a_3(r_{12}^3\Phi)_l-\chi_l$, and the error is a quadratic polynomial in $a_3$.

Its $a_3^2$ term needs the quadratic form of $r_{12}^3\Phi$. Write $(r_{12}^3)_l=r^3\beta(t)$ with

$$\beta=3t^l\Big[\frac1{(2l-3)(2l-1)}-\frac{2t^2}{(2l-1)(2l+3)}+\frac{t^4}{(2l+3)(2l+5)}\Big].$$

For $b=r_{12}$ or $b=r_{12}^3$, integration by parts gives $\langle b\Phi|H_0-E_0|b\Phi\rangle=\tfrac12\int(|\nabla_1b|^2+|\nabla_2b|^2)\Phi^2$. For $b=r_{12}^3$ this reads in channel $l$

$$\frac1{2l+1}\int_0^1t^2G_9(t)\Big[\beta'^2+(3\beta-t\beta')^2+l(l+1)(1+t^{-2})\beta^2\Big]dt,$$

with $G_9(t)=\int_0^\infty r^9R(r)^2R(tr)^2dr$. Put $t=e^{-x/l}$. At large $l$, $\beta\to3(3+3x+x^2)e^{-x}/l^4$ and $\beta'\to3(x+x^2)e^{-x}/l^3$. The remaining integral is

$$18\int_0^\infty\big[(x+x^2)^2+(3+3x+x^2)^2\big]e^{-2x}dx=315 .$$

The form tends to $\frac{315}2G_9(1)\,l^{-8}$. With the factor $a_3^2/4$ and the sum over $l$, the quadratic term of the error is

$$\frac{45}8\,a_3^2\,G_9(1)\,(L+1)^{-7}$$

to leading order. The term linear in $a_3$ is $O(L^{-7})$ by the Cauchy–Schwarz inequality. The order of the error is unchanged, and $a_3$ enters at order $L^{-7}$.

Taylor expansion supplies $a_3$ for three factors, each cut after its cubic term:

| Factor | $a_3$ |
|---|---|
| $(1-e^{-\gamma r_{12}})/\gamma$ | $\gamma^2/6$ |
| $r_{12}e^{-\gamma r_{12}^2}$ | $-\gamma$ |
| $r_{12}\,\mathrm{erfc}(\gamma r_{12})$ | $0$ |

## 8. Illustration: a model of the Be 2s² pair

Represent the pair by two electrons in the hydrogenic $2s$ orbital with $Z=4$:

$$R(r)=\frac{Z^{3/2}}{\sqrt2}\Big(1-\frac{Zr}2\Big)e^{-Zr/2}.$$

**Predict:** does the prefactor depend on $Z$?

With $x=Zr$ the charge cancels:

$$M_{2s}=\frac14\int_0^\infty x^5\Big(1-\frac x2\Big)^4e^{-2x}dx=0.7324.$$

The error coefficient $M_{2s}/8$ is 0.09155 hartree, which is 1.562 times the $1s$ coefficient.

Saturate the orbitals up to $L=9$. The leading term then gives:

- for $c=0$, an error of 91.6 microhartree;
- for $c=0.45$, an error of 0.916 microhartree;
- for $c=\tfrac12$, zero, so that the $O(L^{-7})$ remainder $\Delta$ is what is left.

The amplitude that is optimal for one channel is $c_l=-V_l/B_l$. Integration with the $2s$ function $G(t)$, and with the gradient form of section 7 applied to $r_{12}$, gives:

| $l$ | $c_l$ |
|---|---|
| 10 | 0.49635 |
| 20 | 0.49903 |
| 40 | 0.49975 |

The common optimum $c_{\rm opt}=-V/B$ is the mean of all $c_l$ with $l>L$, weighted by $B_l$. The tabulated values approach the cusp value $\tfrac12$ as $l$ grows, in line with $c_{\rm opt}-\tfrac12=O(L^{-2})$.